\section*{Oscillating polarization tails of an Ising wall with a second-derivative energy}

Far from a ferroelectric domain wall the polarization differs little from its bulk value $P_0$, and the energy of that small difference involves three coefficients: the curvature $f''(P_0)$ of the bulk energy density, the coefficient $g$ of $(P')^2/2$, and the coefficient $h$ of $(P'')^2/2$. Each derivative brings one inverse length, so $g/f''$ is a length squared and $h/f''$ a length to the fourth power. The unit of polarization cancels from both ratios. The one dimensionless number that can be formed is $g^2/(hf'')$, and any change in the character of the tail must occur at a fixed value of it. Reflection symmetry, $x\to-x$, adds that the possible decay rates come in pairs $\pm k$. What remains is to find the critical value, which is 4, and to show that the full nonlinear wall obeys the same criterion.

Consider a flat 180-degree wall with normal $x$. The polarization $P(x)$ lies parallel to the wall and changes sign through zero without rotating, which is the Ising assumption. Since $P$ has no component along $x$ and varies along $x$ alone, its divergence vanishes and there is no bound charge. The energy per area is
\begin{equation}
F=\int_{-\infty}^{\infty}\left[f(P)-f(P_0)+\frac g2 P'^2+\frac h2 P''^2\right]dx ,
\label{energy}
\end{equation}
with $f$ smooth and even, $f'(P_0)=0$, $f''(P_0)>0$, $g\ge0$ and $h>0$. Below, $f''$ without an argument means $f''(P_0)$. The algebra holds in any consistent units; in atomic units $f''=4\pi/\chi$, where $\chi$ is the susceptibility of the polarized state along $P$ in the SI convention $\delta P=\epsilon_0\chi E$.

A small change $\delta P$, vanishing far away, changes the energy by
\begin{equation}
\delta F=\int\left[f'(P)\,\delta P+gP'\,\delta P'+hP''\,\delta P''\right]dx .
\end{equation}
One integration by parts turns the second term into $-gP''\delta P$. Two turn the third into $+hP''''\delta P$, because each reverses the sign. The boundary terms vanish, and since $\delta P$ is arbitrary,
\begin{equation}
hP''''-gP''+f'(P)=0 .
\label{el}
\end{equation}

On the right of the wall write $P=P_0+u$. To first order $f'(P_0+u)=f''u$, so
\begin{equation}
hu''''-gu''+f''u=0 .
\end{equation}
Inserting $u\propto e^{-kx}$ gives a quadratic equation for $k^2$:
\begin{equation}
hk^4-gk^2+f''=0,\qquad
k^2=\frac{g\pm\sqrt{g^2-4hf''}}{2h}.
\label{roots}
\end{equation}
If $4hf''<g^2$, both values of $k^2$ are real. They are also positive, since their sum $g/h$ and product $f''/h$ are positive, so the tail is a sum of two plain exponentials. If $4hf''>g^2$, the two values are complex conjugates and the decay rates are $k=\pm a\pm ib$ with $a,b>0$. The factors $1/2$ in both gradient terms of (\ref{energy}) fix the number 4 in this condition.

To find $a$ and $b$, use $(a+ib)^2=a^2-b^2+2iab$. Its real part is half the sum of the roots $k^2$. Its modulus $a^2+b^2$ is the square root of their product. Hence
\begin{equation}
a^2-b^2=\frac{g}{2h},\qquad a^2+b^2=\sqrt{\frac{f''}{h}},
\end{equation}
and half the sum and half the difference of these equations give
\begin{equation}
a=\frac12\sqrt{2\sqrt{\frac{f''}{h}}+\frac gh},\qquad
b=\frac12\sqrt{2\sqrt{\frac{f''}{h}}-\frac gh}.
\label{ab}
\end{equation}
The decaying solution is $u=Ce^{-ax}\cos(bx+\varphi)$. Its derivative vanishes where $\tan(bx+\varphi)=-a/b$, so neighbouring extrema are $\pi/b$ apart. Over that distance the cosine changes sign and the envelope falls, so successive extrema have the ratio $-e^{-\pi a/b}$.

The physical reason is a competition. The $g$ term penalizes slope and favours a slow approach. The $h$ term penalizes bending. When bending is costly enough, the profile carries its slope past $P_0$ instead of bending sharply to stop there, and the bulk energy then pulls it back. This ripple is confined to the wall and does not signal an instability of the domain. A uniform state disturbed by a wave of wave number $q$ costs an energy proportional to $f''+gq^2+hq^4$, which is positive for every $q$ when $g\ge0$. For negative $g$, completing the square in $q^2$ shows that positivity requires $g^2<4hf''$. If $g$ is negative and this fails, the domain itself is unstable against modulation, and the wall problem loses its starting point.

The linear equation leaves one question open: whether a nonlinear wall could have zero oscillating amplitude, so that its tail is governed by the neglected terms. It cannot. Assume that $u$ and its first three derivatives tend to zero, and collect them in $Y=(u,u',u'',u''')$. Equation (\ref{el}) is then a first-order system, linear apart from a remainder bounded by a constant times $u^2$. Above threshold its four exponents $\pm a\pm ib$ are distinct, so a real change of variables splits $Y$ into a decaying pair $v$ and a growing pair $w$:
\begin{align}
v'&=\begin{pmatrix}-a&-b\\ b&-a\end{pmatrix}v+N_v, &
w'&=\begin{pmatrix}a&-b\\ b&a\end{pmatrix}w+N_w ,
\end{align}
where $N_v$ and $N_w$ are of second order in $|v|+|w|$. Consider $\Delta=|w|^2-|v|^2$. The rotations drop out of the squared lengths, which leaves
\begin{equation}
\Delta'=2a\left(|w|^2+|v|^2\right)+\text{terms of third order}.
\end{equation}
Far out the solution is small and the first term dominates, so $\Delta'>0$. If $\Delta$ were ever zero or positive there, it would keep growing and could not tend to zero. Therefore $|w|<|v|$, and $r=|v|$ is positive. ($Y$ itself cannot vanish at a point, because by uniqueness $P$ would then equal $P_0$ everywhere.)

It follows that $r'=-ar+O(r^2)$, so far out $r(s)\le r(x)e^{-a(s-x)/2}$ for $s>x$. Since $w$ stays bounded, its equation can be integrated from infinity. The linear factor contributes $e^{-a(s-x)}$ and $N_w$ is at most a constant $K$ times $r(s)^2$, so
\begin{equation}
|w(x)|\le K\int_x^\infty e^{-a(s-x)}\,r(x)^2e^{-a(s-x)}\,ds=\frac{K}{2a}\,r(x)^2 .
\end{equation}
The growing part is thus of second order. With $v=r(\cos\theta,\sin\theta)$ the remaining equations are
\begin{equation}
r'=-ar+O(r^2),\qquad \theta'=b+O(r),\qquad u=c\,r\cos(\theta+\theta_0)+O(r^2).
\end{equation}
The constant $c$ is not zero, because an eigenvector of the system has the form $(1,\lambda,\lambda^2,\lambda^3)$ and so has a nonzero $u$ component. As $r\to0$ the phase increases without end at the rate $b$, and $u$ changes sign infinitely often. Every stationary wall of the assumed kind therefore ripples when $4hf''>g^2$, whatever the shape of $f$ away from $P_0$.

Below threshold let the decay rates be $k_1<k_2$. The same argument makes the growing part of second order, but the angle in the decaying plane now obeys
\begin{equation}
\theta'=-\frac{k_2-k_1}{2}\sin2\theta+\epsilon(x),\qquad \epsilon=O(r).
\end{equation}
Multiplying by $-2\sin2\theta$ gives
\begin{equation}
(\cos2\theta)'=(k_2-k_1)\sin^22\theta-2\epsilon\sin2\theta .
\end{equation}
The left side has a bounded integral, and $\epsilon$ is integrable because $r$ decays exponentially, so the integral of $\sin^22\theta$ is finite. Since $\theta'$ is bounded, $\sin2\theta$ must tend to zero, and $\theta$ settles on one of the two decay directions. Then $u'/u$ tends to $-k_1$ or $-k_2$, and the tail is eventually monotone. At equality the linear solution is $(A+Bx)e^{-kx}$ with $k^2=g/(2h)$, which crosses zero at most once.

For the whole profile take the quartic energy $f-f(P_0)=f''P_0^2(1-p^2)^2/8$ with $p=P/P_0$. Two derivatives with respect to $P$ at $p=1$ return $f''$. Measure distance as $x=\ell s$, with $\ell=(h/f'')^{1/4}$. Dividing (\ref{el}) by $f''P_0$ leaves
\begin{equation}
\frac{d^4p}{ds^4}-\gamma\frac{d^2p}{ds^2}+\frac{p^3-p}{2}=0,\qquad
\gamma=\frac{g}{\sqrt{hf''}} .
\label{scaled}
\end{equation}
The threshold is $\gamma=2$, and (\ref{ab}) becomes
\begin{equation}
a=\frac{\sqrt{2+\gamma}}{2\ell},\qquad b=\frac{\sqrt{2-\gamma}}{2\ell},\qquad
e^{-\pi a/b}=\exp\left(-\pi\sqrt{\frac{2+\gamma}{2-\gamma}}\right).
\label{abscaled}
\end{equation}
Just above threshold, where $\gamma$ is slightly below 2, $b$ is small: the extrema lie far apart and each is weaker than the last by an enormous factor. The ripple exists there in the mathematical sense but is faint.

For vanishing $h$ the smaller root in (\ref{roots}) tends to $k_1^2=f''/g$, while $k_2^2\simeq g/h$ diverges. Setting $h=0$ in (\ref{el}), multiplying by $P'$ and integrating gives $gP'^2/2=f-f(P_0)$. For the quartic energy this reads
\begin{equation}
\frac{dp}{dx}=\frac12\sqrt{\frac{f''}{g}}\,(1-p^2),\qquad
p=\tanh\left(\frac x2\sqrt{\frac{f''}{g}}\right),
\end{equation}
the usual wall, whose tail decays at the rate $k_1$. At $\gamma=20$ the numerical solution of (\ref{scaled}) differs from this form by at most $4.2\times10^{-4}P_0$. In the opposite limit, $g=0$, equation (\ref{ab}) gives $a=b$, and successive extrema shrink by $e^{-\pi}$.

Two identities constrain the full profile. Multiplying (\ref{el}) by $P'$ and using $P'P''''=(P'P'''-P''^2/2)'$ gives a total derivative. Its integration constant is fixed by the domain, so
\begin{equation}
f-f(P_0)=\frac g2P'^2+\frac h2P''^2-hP'P''' .
\end{equation}
Next, stretch a wall to $P(x/\lambda)$. If $V$, $G$ and $H$ are the bulk, $g$ and $h$ parts of its energy, the stretched wall costs $\lambda V+G/\lambda+H/\lambda^3$. This must be stationary at $\lambda=1$, hence
\begin{equation}
V=G+3H .
\label{virial}
\end{equation}

For numbers, take a crystal in which $g$ is small, so that the $h$ term matters. In the ferroelectrics Sn$_2$P$_2$(S,Se)$_6$, replacing sulphur by selenium drives $g$ towards zero at a Lifshitz point. This holds for variation along the direction in which the selenium-rich crystals become modulated, and the wall normal is assumed to lie along it. The following round values are rough ones for that regime, not a fit to one composition: $P_0=10\ \mu$C/cm$^2=0.00624\ e/$\AA$^2$, $\chi=500$, $g=60$ eV\,\AA$^3/e^2$, $h=30000$ eV\,\AA$^5/e^2$ and a temperature of 250 K. The susceptibility gives $f''=0.3619$ eV\,\AA$/e^2$. Then
\begin{equation}
4hf''=4\times30000\times0.3619\simeq43400,\qquad g^2=3600
\end{equation}
in the same units. The ratio is 12.06, so the tail oscillates. The length unit is $\ell=(30000/0.3619)^{1/4}=16.97$ \AA, and $\gamma=0.576$. From (\ref{abscaled}),
\begin{equation}
a=\frac{\sqrt{2.576}}{2\times16.97}=0.0473\ \text{\AA}^{-1},\qquad
b=\frac{\sqrt{1.424}}{2\times16.97}=0.0352\ \text{\AA}^{-1}.
\end{equation}
The decay length $1/a$ is 21.1 \AA\ (2.1 nm), the extrema are $\pi/b=89.3$ \AA\ (8.9 nm) apart, and each is 0.0146 times as high as the one before.

The solution of the full equation first reaches $P_0$ at 71 \AA\ from the wall centre and peaks at 89.3 \AA, 1.11\% above $P_0$, where $P=10.11\ \mu$C/cm$^2$. The next extrema lie at 178.5 and 267.8 \AA, with relative deviations $-1.63\times10^{-4}$ and $2.38\times10^{-6}$. Their spacing and their ratio, 0.0146, are those of the linear tail. That the first peak also lies at $\pi/b$ from the centre is not implied by the derivation, which fixes the spacing but not the starting phase. The spacing and height ratio were tested for the quartic energy at $\gamma=0$, 0.576 and 1, and at $\gamma=0.576$ also for a sixth-order energy proportional to $(1-p^2)^2(1+p^2)$ with the same $f''$. The test used the outermost two extrema higher than $10^{-6}P_0$ in each case, where the linear formulas should hold best. Relative to those formulas, the largest deviations were 0.05\% in spacing and 0.16\% in height ratio. Closer to the wall the deviation can be larger: the first two extrema of the example have the height ratio 0.0147, about 0.5\% above the linear value.

The wall energy is $1.40\times10^{-4}$ eV/\AA$^2$, or 2.24 mJ/m$^2$. The bulk, $g$ and $h$ terms contribute 0.588, 0.323 and 0.088 of it, and $0.323+3\times0.088=0.587$ agrees with (\ref{virial}) within rounding. Minimizing the discretized energy directly gave the same profile within $3.4\times10^{-5}P_0$. Apart from the free translation of the wall, every small change of the profile $P(x)$ raised that energy, so the rippled wall is a local minimum among flat Ising walls. Stability against rotation of the polarization was not tested.

The height of the first overshoot depends strongly on the distance from threshold. For the quartic energy it is $2.9\times10^{-5}P_0$ at $4hf''/g^2=1.56$, $2.6\times10^{-3}P_0$ at 4, $1.1\times10^{-2}P_0$ at 12.06 and $4.3\times10^{-2}P_0$ at $g=0$. Crossing the threshold therefore produces no visible jump in the profile.

A real crystal departs from this model in several ways that can be sized. The first is the lattice. In a chain of cells 7 \AA\ apart, with derivatives replaced by differences between cells, the largest cell polarization on a given side of the wall exceeds $P_0$ by 1.06 to 1.08\%, depending on where the wall is centred, instead of 1.11\%, and the wall energy falls by 0.19\%. Moving the wall from a cell to a point between cells changes its energy by at most $10^{-12}$ of its value, so this ideal chain hardly pins it. Pinning by defects is outside the estimate.

Thermal motion matters more. In the harmonic approximation a wave of wave number $q$ has a mean square amplitude proportional to $k_BT/(f''+gq^2+hq^4)$, with an added cost for waves that carry bound charge. Taking the gradient terms as isotropic, a background permittivity of 10 and a cutoff at $\pi/(7\ \text{\AA})$, the local noise is about 9\% of $P_0$, some eight times the overshoot. The ripple is thus a property of the mean profile and not of a single cell. Averaged over a 100 nm square parallel to the wall, the instantaneous noise is about 0.45\% of $P_0$ (0.53\% if only waves uniform over the square are counted), some 40\% of the first overshoot but far above the second extremum.

The wall also wanders. With the wall energy $\sigma$ acting as a surface tension, its mean square displacement over a width $L=100$ nm is
\begin{equation}
w^2\simeq\frac{k_BT}{2\pi\sigma}\ln\frac L\ell
=\frac{0.02154}{2\pi\times1.397\times10^{-4}}\times4.08\simeq100\ \text{\AA}^2 ,
\end{equation}
so $w\simeq10$ \AA. The value is rough. Taking $\sigma$ as the bending stiffness assumes isotropic gradient terms; a cutoff at the cell size gives 11 \AA, and if $h$ acts only along $x$ the stiffness is $2G\simeq0.65\sigma$ and $w$ is 12 to 14 \AA. The estimate also omits the bound charge created by bending along the polar axis $z$, which lowers $w$. For a bending wave of wave number $q$ in a medium of permittivity $\epsilon$, that charge adds $2P_0^2q_z^2/(\epsilon_0\epsilon q)$ to the cost $\sigma q^2$. This form treats the wall as a sheet in an isotropic medium. With $\epsilon=10$ the added term dominates for most directions and lowers $w$ to between 2 and 3 \AA, depending on the range of bending waves counted. The domains themselves also screen the charge, with $\chi=500$ along $z$, and the charge is spread over the thickness of the wall; including both gives 3 to 6 \AA. Mobile charges would screen it further. The value $w=10$ \AA\ is kept in what follows. A Gaussian spread of wall positions multiplies a tail $e^{-kx}$ by $e^{k^2w^2/2}$. For $k=a+ib$ the modulus of this factor is $e^{gw^2/(4h)}\simeq1.05$ and its phase is $abw^2\simeq0.17$. The first factor compares heights at fixed $x$. The phase moves each extremum outward by $aw^2\simeq4.7$ \AA, to where the envelope is lower, so the height of the averaged extrema changes by the factor $e^{-(a^2+b^2)w^2/2}\simeq0.84$. Wandering of 10 \AA\ therefore weakens the ripple by about 16\%, and 12 to 14 \AA\ by about a quarter. With bound charge and no mobile carriers, $w$ is 3 to 6 \AA\ and the weakening is about 2 to 5\%.

Two further effects can move the system across the threshold. An energy $\eta P^2P'^2/2$, allowed by symmetry, replaces $g$ in the tail by $g+\eta P_0^2$, since $P'^2=u'^2$ is already of second order. With $h$ and $f''$ fixed, the ripple survives until this sum reaches 208 eV\,\AA$^3/e^2$, which is 3.47 times the chosen $g$. The other effect is temperature. With $g$ and $h$ fixed, the tail turns monotone when $f''$ falls to $g^2/(4h)=0.030$ eV\,\AA$/e^2$, where the susceptibility is about 6000. For a continuous transition in mean field, $f=-\alpha P^2/2+\beta P^4/4$ has $P_0^2=\alpha/\beta$ and $f''=2\alpha$, proportional to the distance from the transition temperature. The ripple would then be lost within the last twelfth of the present distance, provided that mean field still holds there.

These figures describe the model and are not measurements on Sn$_2$P$_2$(S,Se)$_6$. Its low symmetry also allows the polarization to turn within the wall, and strain couples to $P^2$; neither effect is included or sized here. The criterion carries over where one component of $P$ suffices and the strain has been absorbed into effective values of $f''$, $g$ and $h$. The numerical output lists the inputs and results to more digits.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (rough, Sn2P2(S,Se)6 regime)
P0 = 0.00624 e/A^2 = 10.0 uC/cm2
susceptibility = 500
f''(P0) = 0.3619 eV A/e^2
g = 60.0 eV A^3/e^2 = 3.74e-10 J m^3/C^2
h = 30000 eV A^5/e^2 = 1.87e-27 J m^5/C^2
temperature = 250 K, kT = 0.02154 eV
cell length = 7.0 A, background eps = 10
TAIL
4 h f'' = 43428, g^2 = 3600 eV^2 A^6/e^4
4 h f''/g^2 = 12.06
ell = 16.97 A, gamma = 0.5758
a = 0.04729 1/A, b = 0.03517 1/A
decay length 1/a = 21.14 A = 2.11 nm
extremum spacing pi/b = 89.3 A = 8.93 nm
height ratio exp(-pi a/b) = 0.01463
FULL WALL
first crossing of P0 at x = 71.2 A
extremum 1: x = 89.3 A, P/P0 - 1 = 1.109e-02
extremum 2: x = 178.5 A, P/P0 - 1 = -1.629e-04
extremum 3: x = 267.8 A, P/P0 - 1 = 2.383e-06
peak P = 10.111 uC/cm2
wall energy = 1.397e-04 eV/A^2 = 2.238 mJ/m^2
shares: f 0.5883, g 0.3233, h 0.0883
FIRST OVERSHOOT AGAINST DISTANCE FROM THRESHOLD
4 h f''/g^2 = 1.56: 2.91e-05 P0
4 h f''/g^2 = 4.00: 2.55e-03 P0
4 h f''/g^2 = 12.06: 1.11e-02 P0
g = 0: 4.27e-02 P0
CHECKS
worst ripple spacing error = 4.7e-04
worst ripple ratio error = 1.6e-03
minimized energy vs equation, max dP/P0 = 3.4e-05
distance from tanh at gamma = 20: 4.2e-04 P0
NEGLECTED EFFECTS
lattice chain: overshoot 1.075e-02 (site), 1.073e-02 (bond)
lattice chain: wall energy change -0.19 %
pinning barrier/wall energy: at most 1e-12
local thermal noise of P = 8.7 % of P0
noise averaged over 100 nm square = 0.53 % of P0
wall wandering over 100 nm (upper estimate) = 10.0 A
g at threshold = 208.4 eV A^3/e^2, 3.47 times g
f'' at threshold = 0.0300 eV A/e^2, susceptibility 6032
\end{verbatim}
